# Bounds on the binding of an ellipsoidal-valley Coulomb donor: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: for H = sum_i p_i^2/(2 m_i) - 1/(eps r), in atomic units,
the ground-state binding lies between m_min/(2 eps^2) and m_max/(2 eps^2).
The n-th level is likewise enclosed by the n-th levels of the two isotropic
problems. m_i: principal masses (electron masses); eps: dielectric constant.
For the uniaxial case m_t is the transverse and m_l the longitudinal mass.
Scaled units: length eps/m_t bohr, energy m_t/eps^2 hartree.
"""
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import elliprf, eval_genlaguerre, roots_laguerre

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10                     # angstrom
FIELD = pc["atomic unit of electric field"][0] * 1e-8  # MV/cm
KB = pc["Boltzmann constant in eV/K"][0]
KAPPA = 0.8                                          # basis decay, scaled


def laguerre_matrices(m, n_radial, l_max):
    """p^2, p_z^2 and 1/r in an orthonormal Laguerre-harmonic basis."""
    x, w = roots_laguerre(48)
    r = x / (2 * KAPPA)
    root = np.sqrt(w / (2 * KAPPA)) * r
    f, df, ang = [], [], []
    for l in range(m, l_max + 1):
        for n in range(n_radial):
            lag = eval_genlaguerre(n, 2 * l + 2, x)
            dlag = np.zeros_like(x)
            if n > 0:
                dlag = -2 * KAPPA * eval_genlaguerre(n - 1, 2 * l + 3, x)
            value = r**l * lag * root
            slope = r**l * (l / r * lag + dlag - KAPPA * lag) * root
            norm = np.sqrt(value @ value)
            f.append(value / norm)
            df.append(slope / norm)
            ang.append(l)
    f, df, ang = np.array(f), np.array(df), np.array(ang)
    f_over_r = f / r
    same = ang[:, None] == ang[None, :]
    p2 = same * (df @ df.T
                 + (ang * (ang + 1))[:, None] * (f_over_r @ f_over_r.T))
    inv_r = same * (f @ f_over_r.T)
    # Components of d/dz acting on each function, sorted by angular momentum
    grad = np.zeros((len(ang), l_max + 2, len(r)))

    def coupling(l):
        return np.sqrt((l * l - m * m) / (4 * l * l - 1))

    for i, l in enumerate(ang):
        grad[i, l + 1] = coupling(l + 1) * (df[i] - l * f_over_r[i])
        if l > m:
            grad[i, l - 1] = coupling(l) * (df[i] + (l + 1) * f_over_r[i])
    flat = grad.reshape(len(ang), -1)
    return p2, flat @ flat.T, inv_r


def lowest_levels(mass_ratio, n_radial, l_max, count=14):
    """Lowest scaled levels with multiplicity; mass_ratio = m_t/m_l."""
    levels = []
    for m in range(5):
        p2, pz2, inv_r = laguerre_matrices(m, n_radial, l_max)
        e = np.linalg.eigvalsh(0.5 * (p2 + (mass_ratio - 1) * pz2) - inv_r)
        levels.extend(np.repeat(e[:count], 1 if m == 0 else 2))
    return np.sort(levels)[:count]


def gaussian_ground(masses, eps):
    """Ground energy (hartree) in a basis of anisotropic Gaussians."""
    masses = np.array(masses, float)
    light = masses.min()
    sizes = 0.03 * 2.3**np.arange(13) * (light / eps)**2
    a = np.array([s * (masses / light)**q
                  for q in (0, 1 / 3, 2 / 3, 1) for s in sizes])
    total = a[:, None, :] + a[None, :, :]
    product = a[:, None, :] * a[None, :, :]
    overlap = np.prod(np.sqrt(np.pi / total), axis=2)
    kinetic = overlap * np.sum(product / total / masses, axis=2)
    inv = 1 / total
    coulomb = (2 * np.pi * np.sqrt(np.prod(inv, axis=2))
               * elliprf(inv[..., 0], inv[..., 1], inv[..., 2]))
    scale = 1 / np.sqrt(np.diag(overlap))
    both = scale[:, None] * scale[None, :]
    s, u = eigh(overlap * both)
    keep = s > 1e-9
    t = u[:, keep] / np.sqrt(s[keep])
    h = (kinetic - coulomb / eps) * both
    return np.linalg.eigvalsh(t.T @ h @ t)[0]


# Round model parameters
m_t, m_l, eps = 0.2, 0.9, 12.0
ratio = m_t / m_l
unit = m_t / eps**2                                   # hartree
light_b, heavy_b = m_t / (2 * eps**2), m_l / (2 * eps**2)
m_h = 3 / (2 / m_t + 1 / m_l)
harm_b = m_h / (2 * eps**2)

# Completed-square identity on a function that is not spherical
xr, wr = np.polynomial.legendre.leggauss(80)
rr, wr = 5 * (xr + 1), 5 * wr
cc, wc = np.polynomial.legendre.leggauss(12)
R, C = np.meshgrid(rr, cc, indexing="ij")
W = 2 * np.pi * np.outer(wr * rr**2, wc)
g = np.exp(-R**2 / 2)
psi = (1 + R * C / 2) * g
radial = (C / 2 - R * (1 + R * C / 2)) * g
tangent2 = (1 - C**2) / 4 * g**2
lam = 0.7
square = np.sum(W * ((radial + lam * psi)**2 + tangent2))
expanded = np.sum(W * (radial**2 + tangent2 - 2 * lam * psi**2 / R
                       + lam**2 * psi**2))
assert abs(square - expanded) < 1e-8

# Isotropic limit of the Laguerre basis: hydrogen shells 1, 2, 3
shell = np.repeat([1, 2, 3], [1, 4, 9])
assert np.allclose(lowest_levels(1.0, 16, 12), -0.5 / shell**2, atol=1e-6)

# Kinetic ordering, and equal sharing of p^2 in a spherical state
NR = 16
p2, pz2, inv_r = laguerre_matrices(0, NR, 12)
assert np.linalg.eigvalsh(p2 - pz2).min() > -1e-7
assert np.linalg.eigvalsh(pz2).min() > -1e-7
iso = np.linalg.eigh(0.5 * p2 - inv_r)[1][:, 0]
iso_pz2 = iso @ pz2 @ iso
assert abs(iso_pz2 - 1 / 3) < 1e-6

# Uniaxial levels, convergence, and enclosure of all fourteen levels
levels = lowest_levels(ratio, 16, 12)
smaller = lowest_levels(ratio, 13, 9)
change = np.max(np.abs(smaller / levels - 1))
assert abs(smaller[0] / levels[0] - 1) < 1e-3
assert change < 0.02
bind = -levels * unit
assert np.all(bind > light_b / shell**2)
assert np.all(bind < heavy_b / shell**2)
assert bind[0] > harm_b

# Independent Gaussian calculation in unscaled atomic units
gauss_b = -gaussian_ground((m_t, m_t, m_l), eps)
assert abs(gauss_b / bind[0] - 1) < 2e-3
assert abs(-gaussian_ground((m_t,) * 3, eps) / light_b - 1) < 1e-3

# Virial relation and the two strictness margins
kin = 0.5 * (p2 + (ratio - 1) * pz2)
energy, vectors = np.linalg.eigh(kin - inv_r)
ground = vectors[:, 0]
assert abs(ground @ kin @ ground / -energy[0] - 1) < 1e-3
plane_p2 = ground @ (p2 - pz2) @ ground
heavy_margin = 0.5 * (1 - ratio) * plane_p2 * unit
light_margin = 0.5 * (1 - ratio) * iso_pz2 * unit
assert heavy_margin > 0 and heavy_b >= bind[0] + heavy_margin
assert light_margin > 0 and bind[0] >= light_b + light_margin

# Three unequal masses, and nearly equal masses where the window is narrow
tri = (0.2, 0.4, 0.9)
near = (0.20, 0.20, 0.21)
extra = []
for masses in (tri, near):
    b = -gaussian_ground(masses, eps)
    harmonic = 3 / np.sum(1 / np.array(masses)) / (2 * eps**2)
    assert min(masses) / (2 * eps**2) < b < max(masses) / (2 * eps**2)
    assert b > harmonic * (1 - 1e-4)   # finite Gaussian basis error
    extra.append((b, harmonic))
assert abs(extra[1][0] / extra[1][1] - 1) < 1e-3

# Central cell: -(1-1/eps) exp(-r/core)/r, first order at the origin
core_A = 0.5
core = core_A / BOHR
n = np.arange(NR)
at_origin = np.sqrt((n + 1) * (n + 2) * (2 * KAPPA)**3) / 2


def origin_density(vector):
    return (vector[:NR] @ at_origin)**2 / (4 * np.pi)


assert abs(origin_density(iso) * np.pi - 1) < 1e-4
density0 = origin_density(ground) * (m_t / eps)**3
one_valley = 4 * np.pi * (1 - 1 / eps) * core**2 * density0
six_valleys = np.linalg.eigvalsh(one_valley * np.ones((6, 6)))[-1]
radius_h = eps / m_h
finite = quad(lambda r: r * np.exp(-r / core - 2 * r / radius_h),
              0, 40 * core)[0]
contact_ratio = finite / core**2
assert abs(contact_ratio - 1) < 0.1

# Field at which the classical barrier top meets the donor level
field = eps * bind[0]**2 / 4
z = np.linspace(10, 1000, 100001)
top = np.max(-1 / (eps * z) - field * z)
assert abs(top / -bind[0] - 1) < 1e-5

# Thermal ionization: valley and spin counts cancel for uncoupled valleys
doping = 1e16                                         # cm^-3
cm3 = (BOHR * 1e-8)**3


def ionized_fraction(temperature):
    kt = KB * temperature / HARTREE
    states = np.prod([np.sqrt(m * kt / (2 * np.pi))
                      for m in (m_t, m_t, m_l)])
    direct = 1.0
    for m in (m_t, m_t, m_l):
        width = np.sqrt(m * kt)
        direct *= width * quad(lambda y: np.exp(-y * y / 2),
                               -12, 12)[0] / (2 * np.pi)
    assert abs(direct / states - 1) < 1e-8
    k = states * np.exp(-bind[0] / kt) / cm3
    y = 2 / (1 + np.sqrt(1 + 4 * doping / k))
    assert abs(y * y * doping / (1 - y) / k - 1) < 1e-6
    return y


cold, warm = ionized_fraction(50), ionized_fraction(300)
mott_radius = 1 / (2 * eps * bind[0])
mott = (0.25 / mott_radius)**3 / cm3
gap = 1.1                                             # eV, rough input

print("MODEL INPUTS")
print(f"transverse mass: {m_t:.2f} electron masses")
print(f"longitudinal mass: {m_l:.2f} electron masses")
print(f"dielectric constant: {eps:.1f} (no unit)")
print("GROUND LEVEL")
print(f"light isotropic binding: {light_b*HARTREE:.5f} eV")
print(f"heavy isotropic binding: {heavy_b*HARTREE:.5f} eV")
print(f"harmonic-mean mass: {m_h:.4f} electron masses")
print(f"harmonic-mean lower bound: {harm_b*HARTREE:.5f} eV")
print(f"computed binding, Laguerre: {bind[0]*HARTREE:.5f} eV")
print(f"computed binding, Gaussian: {gauss_b*HARTREE:.5f} eV")
print(f"computed binding converted: {bind[0]:.4e} hartree")
print(f"light-side strict margin: {light_margin*HARTREE:.5f} eV")
print(f"heavy-side strict margin: {heavy_margin*HARTREE:.5f} eV")
for name, mass in (("light", m_t), ("heavy", m_l)):
    length = eps / mass * BOHR
    print(f"{name} isotropic radius: {length:.2f} angstrom"
          f" = {length/10:.3f} nm")
print("LEVELS: lower bound, computed, upper bound on binding")
for k in (2, 5, 6, 14):
    low = light_b / shell[k-1]**2 * HARTREE
    high = heavy_b / shell[k-1]**2 * HARTREE
    print(f"level {k}: {low:.5f}, {bind[k-1]*HARTREE:.5f}, {high:.5f} eV")
print(f"largest basis change, 14 levels: {100*change:.3f} percent")
print("OTHER MASSES: binding, harmonic-mean bound")
for masses, (b, harmonic) in zip((tri, near), extra):
    print(f"masses {masses}: {b*HARTREE:.5f}, {harmonic*HARTREE:.5f} eV")
print("NEGLECTED EFFECTS (estimates)")
print(f"core radius chosen: {core_A:.2f} angstrom")
print(f"central-cell shift, one valley: {one_valley*HARTREE:.4f} eV")
print(f"six-valley first-order value (invalid as a shift): {six_valleys*HARTREE:.4f} eV")
print(f"finite-core/contact ratio: {contact_ratio:.3f} (no unit)")
print(f"rough gap chosen: {gap:.1f} eV")
print(f"binding/gap: {bind[0]*HARTREE/gap:.3f} (no unit)")
print(f"barrier-lowering field: {field*FIELD:.4f} MV/cm")
print(f"doping chosen: {doping:.1e} cm^-3")
print(f"thermal energy at 300 K: {KB*300:.4f} eV")
print(f"ionized fraction at 50 K: {cold:.3f} (no unit)")
print(f"ionized fraction at 300 K: {warm:.4f} (no unit)")
print(f"rough Mott density: {mott:.1e} cm^-3")
print("checks complete")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 134, in <module>
    assert abs(smaller[0] / levels[0] - 1) < 1e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault lay in the program's Laguerre basis, where every angular momentum l had radial functions starting as r^l. Unequal masses give the wave function a direction-dependent cusp at the nucleus, whose even components with l ≥ 2 start as r, so that basis resolved them poorly and the ground level had not converged. All components with l ≥ 1 now start as r, and the two basis sizes compared rise from 13 and 16 to 16 and 20 radial functions per l, with the same angular cutoffs of 9 and 12. The theorem and all tolerances are unchanged, no test is removed, and the ground-level basis change is now also printed.

Repair:

```diff
@@ -21,5 +21,9 @@
 
 def laguerre_matrices(m, n_radial, l_max):
-    """p^2, p_z^2 and 1/r in an orthonormal Laguerre-harmonic basis."""
+    """p^2, p_z^2 and 1/r in an orthonormal Laguerre-harmonic basis.
+
+    Radial functions start as r for every l >= 1: the anisotropic Coulomb
+    cusp has even-l components linear in r, which r^l functions resolve badly.
+    """
     x, w = roots_laguerre(48)
     r = x / (2 * KAPPA)
@@ -27,11 +31,12 @@
     f, df, ang = [], [], []
     for l in range(m, l_max + 1):
+        p = min(l, 1)
         for n in range(n_radial):
-            lag = eval_genlaguerre(n, 2 * l + 2, x)
+            lag = eval_genlaguerre(n, 2 * p + 2, x)
             dlag = np.zeros_like(x)
             if n > 0:
-                dlag = -2 * KAPPA * eval_genlaguerre(n - 1, 2 * l + 3, x)
-            value = r**l * lag * root
-            slope = r**l * (l / r * lag + dlag - KAPPA * lag) * root
+                dlag = -2 * KAPPA * eval_genlaguerre(n - 1, 2 * p + 3, x)
+            value = r**p * lag * root
+            slope = r**p * (p / r * lag + dlag - KAPPA * lag) * root
             norm = np.sqrt(value @ value)
             f.append(value / norm)
@@ -116,10 +121,10 @@
 
 # Isotropic limit of the Laguerre basis: hydrogen shells 1, 2, 3
+NR, L_MAX = 20, 12
 shell = np.repeat([1, 2, 3], [1, 4, 9])
-assert np.allclose(lowest_levels(1.0, 16, 12), -0.5 / shell**2, atol=1e-6)
+assert np.allclose(lowest_levels(1.0, NR, L_MAX), -0.5 / shell**2, atol=1e-6)
 
 # Kinetic ordering, and equal sharing of p^2 in a spherical state
-NR = 16
-p2, pz2, inv_r = laguerre_matrices(0, NR, 12)
+p2, pz2, inv_r = laguerre_matrices(0, NR, L_MAX)
 assert np.linalg.eigvalsh(p2 - pz2).min() > -1e-7
 assert np.linalg.eigvalsh(pz2).min() > -1e-7
@@ -129,8 +134,9 @@
 
 # Uniaxial levels, convergence, and enclosure of all fourteen levels
-levels = lowest_levels(ratio, 16, 12)
-smaller = lowest_levels(ratio, 13, 9)
+levels = lowest_levels(ratio, NR, L_MAX)
+smaller = lowest_levels(ratio, 16, 9)
 change = np.max(np.abs(smaller / levels - 1))
-assert abs(smaller[0] / levels[0] - 1) < 1e-3
+ground_change = abs(smaller[0] / levels[0] - 1)
+assert ground_change < 1e-3
 assert change < 0.02
 bind = -levels * unit
@@ -232,4 +238,5 @@
 print(f"computed binding, Gaussian: {gauss_b*HARTREE:.5f} eV")
 print(f"computed binding converted: {bind[0]:.4e} hartree")
+print(f"ground-level basis change: {100*ground_change:.4f} percent")
 print(f"light-side strict margin: {light_margin*HARTREE:.5f} eV")
 print(f"heavy-side strict margin: {heavy_margin*HARTREE:.5f} eV")
```

Output now:

```
MODEL INPUTS
transverse mass: 0.20 electron masses
longitudinal mass: 0.90 electron masses
dielectric constant: 12.0 (no unit)
GROUND LEVEL
light isotropic binding: 0.01890 eV
heavy isotropic binding: 0.08504 eV
harmonic-mean mass: 0.2700 electron masses
harmonic-mean lower bound: 0.02551 eV
computed binding, Laguerre: 0.02914 eV
computed binding, Gaussian: 0.02914 eV
computed binding converted: 1.0711e-03 hartree
ground-level basis change: 0.0021 percent
light-side strict margin: 0.00490 eV
heavy-side strict margin: 0.01712 eV
light isotropic radius: 31.75 angstrom = 3.175 nm
heavy isotropic radius: 7.06 angstrom = 0.706 nm
LEVELS: lower bound, computed, upper bound on binding
level 2: 0.00472, 0.01056, 0.02126 eV
level 5: 0.00472, 0.00602, 0.02126 eV
level 6: 0.00210, 0.00501, 0.00945 eV
level 14: 0.00210, 0.00267, 0.00945 eV
largest basis change, 14 levels: 0.094 percent
OTHER MASSES: binding, harmonic-mean bound
masses (0.2, 0.4, 0.9): 0.03729, 0.03292 eV
masses (0.2, 0.2, 0.21): 0.01921, 0.01920 eV
NEGLECTED EFFECTS (estimates)
core radius chosen: 0.50 angstrom
central-cell shift, one valley: 0.0016 eV
six-valley first-order value (invalid as a shift): 0.0096 eV
finite-core/contact ratio: 0.920 (no unit)
rough gap chosen: 1.1 eV
binding/gap: 0.026 (no unit)
barrier-lowering field: 0.0177 MV/cm
doping chosen: 1.0e+16 cm^-3
thermal energy at 300 K: 0.0259 eV
ionized fraction at 50 K: 0.128 (no unit)
ionized fraction at 300 K: 0.9874 (no unit)
rough Mott density: 1.8e+18 cm^-3
checks complete
```
